Ham quenching of the g factor and fine structure of a ⁵T₂ impurity

Statement

An ion in a ⁵T₂ state at a cubic or tetrahedral site is coupled linearly to one pair of vibrations of symmetry e (T ⊗ e coupling), with vibrational quantum ħω and Jahn–Teller energy E_JT. Its lowest vibronic level is a triplet, each member of which carries five spin states. Within this level an orbital operator that is off-diagonal in the real cubic basis is multiplied by the Ham factor

γ = exp(−3E_JT/(2ħω)),  (1)

while diagonal orbital operators and the spin keep their values.

To first order in a spin–orbit constant λ < 0, the level splits into multiplets J = 1, 2, 3, in ascending order of energy. The interval from J = 1 to J = 2 is

Δ = 2|λ|γ,  (2)

and the J = 1 multiplet has the isotropic g factor

g = 3 + kγ/2.  (3)

Here k is the orbital reduction factor of the ion in the undistorted crystal. The constant λ also refers to the undistorted crystal, so that any covalent reduction of the spin–orbit coupling is already contained in it. Without Jahn–Teller coupling and with k = 1, equation (3) gives g = 7/2. Steps 1 to 6 prove (1) to (3). Step 7 derives the term of second order in λ and with it a condition for the use of (2).

Premises and conventions

(a) The electronic space is that of a single ⁵T₂ term, and all other terms are left out. It has three real orbital states |x⟩, |y⟩, |z⟩, which transform like yz, zx, xy and do not depend on the nuclear coordinates, and a spin S = 2. The indices a, b, c run over x, y, z. Angular momenta are in units of ħ, and the spin g factor is set equal to 2.

(b) Three matrices acting on the orbital states are defined by

(l_c)_ab = −i ε_cab,  (4)

where ε is the Levi-Civita symbol. The spin–orbit and Zeeman operators are

H_so = −λ l·S,  (5)

H_Z = μ_B B·(2S − k l),  (6)

with μ_B the Bohr magneton and B the magnetic field. The constants k and λ do not depend on the nuclear coordinates. We take λ < 0, the sign for a more than half-filled d shell such as d⁶, so that H_so = |λ| l·S.

(c) One pair of harmonic modes Q = (Q_θ, Q_ε), transforming like 2z² − x² − y² and √3(x² − y²), has effective mass μ, angular frequency ω and momenta P = (P_θ, P_ε). Its coupling to the orbital states is linear, with strength V. There are no other modes and no static strain. The vibronic Hamiltonian is

H₀ = P²/(2μ) + μω²Q²/2 + V(Q_θ U_θ + Q_ε U_ε),  (7)

U_θ = (3l_z² − 2)/2,  U_ε = (√3/2)(l_x² − l_y²).  (8)

(d) H₀ is solved for arbitrary V. H_so is a perturbation on the levels of H₀, with |λ| ≪ ħω. H_Z is a perturbation on the resulting multiplets, with μ_B B ≪ γ|λ|.

Step 1. The form of the operators

The matrices (4) obey [l_x, l_y] = i l_z and its cyclic permutations. The square l_c² is diagonal, with entry 0 for the state |c⟩ and 1 for the other two states. Hence l² = 2, and l is an angular momentum of magnitude 1. Each l_c has zeros on its diagonal, because ε_cab vanishes for a = b.

The minus signs in (5) and (6) come from the parent ⁵D term, whose orbital states transform like d functions. With L_z = −i(x ∂/∂y − y ∂/∂x),

L_z(yz) = −i zx,  L_z(zx) = i yz,  L_z(xy) = −i(x² − y²).

The last function lies outside the triplet and is removed by projection. Equation (4), on the other hand, gives

l_z|x⟩ = i|y⟩,  l_z|y⟩ = −i|x⟩,  l_z|z⟩ = 0.

Within the triplet, therefore, L_z = −l_z, and by cyclic permutation L = −l. The free-ion operators λL·S and μ_B B·(2S + L) become (5) and (6) with k = 1.

In the crystal the states need not be pure d states. However, an axial vector transforms as T₁, and T₁ occurs once in the product T₂ × T₂ = A₁ + E + T₁ + T₂. By the Wigner–Eckart theorem the orbital moment and the orbital factor of the spin–orbit operator are then both multiples of l, and the two multiples define −k and −λ. The representation E also occurs once in the product. The pair (8) transforms like (Q_θ, Q_ε), so (7) is the general linear coupling to an e mode.

Step 2. The three potential wells

With the diagonal entries of l_c² inserted, the matrices (8) are, in the order x, y, z,

U_θ = diag(1/2, 1/2, −1),  U_ε = diag(−√3/2, √3/2, 0).

Both are diagonal, so H₀ does not connect different orbital states. In the state |a⟩ the coupling term is V u_a·Q, where

u_x = (1/2, −√3/2),  u_y = (1/2, √3/2),  u_z = (−1, 0).

These are unit vectors in the plane of Q, with u_a·u_b = −1/2 for a ≠ b. Completing the square in the potential energy gives

μω²Q²/2 + V u_a·Q = (μω²/2)|Q − Q_a|² − E_JT,

Q_a = −V u_a/(μω²),  E_JT = V²/(2μω²).  (9)

The potential consists of three paraboloids of equal curvature, one for each orbital state. They meet at Q = 0, and their minima lie E_JT below that point, at the corners of an equilateral triangle.

In the dimensionless coordinate q = Q√(μω/ħ) the minima lie at q_a, with

|q_a|² = V²/(ħμω³) = 2E_JT/(ħω).

Since |u_a − u_b|² = 1 + 1 + 1 = 3 for a ≠ b, the squared side of the triangle is

|q_a − q_b|² = 2w,  w = 3E_JT/(ħω).  (10)

Step 3. The vibronic eigenstates

The orbital states do not depend on Q, so the nuclear kinetic energy produces no derivative coupling between them. The Born–Oppenheimer products of |a⟩ with the states of a two-dimensional oscillator centred at q_a are therefore eigenstates of H₀. With n_θ and n_ε quanta in the two modes, their energies are

E = −E_JT + (N + 1)ħω,  N = n_θ + n_ε.  (11)

The energy is the same in the three wells. The lowest level, N = 0, thus consists of the three states

|a, 0⟩ = |a⟩ χ_a(q),  χ_a(q) = π^(−1/2) exp(−|q − q_a|²/2),  (12)

each combined with any of the five spin states. They are orthonormal because the orbital states are. The coupling leaves the threefold degeneracy in place and attaches a different vibrational function to each orbital state. The next level lies ħω higher.

Step 4. The reduction factor

Let O be an electronic operator that does not depend on Q, with orbital matrix elements O_ab, which may still be operators on the spin. Its matrix element between the states (12) factorises:

⟨a, 0|O|b, 0⟩ = O_ab ∫ χ_a χ_b d²q.

To evaluate the overlap, introduce the midpoint p = (q_a + q_b)/2. Then

|q − q_a|² + |q − q_b|² = 2|q − p|² + |q_a − q_b|²/2,

and so

∫ χ_a χ_b d²q = exp(−|q_a − q_b|²/4) π⁻¹ ∫ exp(−|q − p|²) d²q = exp(−|q_a − q_b|²/4).

The overlap is 1 for a = b. For a ≠ b, equation (10) makes it exp(−w/2), which is the factor γ of (1). Hence

⟨a, 0|O|a, 0⟩ = O_aa,  ⟨a, 0|O|b, 0⟩ = γ O_ab for a ≠ b.  (13)

This proves the first part of the statement. All three pairs of wells have the same separation, so one factor serves for all off-diagonal elements. The matrices l_c are purely off-diagonal and become γ l_c. The spin operators are proportional to the unit matrix in the orbital labels and are unchanged, as are the diagonal matrices U_θ and U_ε.

Step 5. The fine structure

In first-order degenerate perturbation theory the perturbation is replaced by its matrix within the degenerate level. Applying (13) to (5) and (6) gives

H₁ = γ|λ| l·S + μ_B B·(2S − kγ l),  (14)

where l now denotes the matrices (4) acting on the three vibronic states (12). This is the operator of the uncoupled ion with λ replaced by γλ and k by kγ.

Define J = l + S. The addition of l = 1 and S = 2 gives J = 1, 2, 3, with 3 + 5 + 7 = 15 states. Squaring J gives

l·S = [J(J + 1) − 2 − 6]/2,

which equals −3, −1 and 2 for the three multiplets. At B = 0 their energies, measured from the level N = 0 of H₀, are

E₁ = −3γ|λ|,  E₂ = −γ|λ|,  E₃ = 2γ|λ|.  (15)

The multiplet J = 1 is the lowest, and E₂ − E₁ = 2|λ|γ, which is (2). The next interval is E₃ − E₂ = 3|λ|γ. Both intervals shrink by the same factor, so their ratio remains 2 : 3 in this order.

Step 6. The g factor

By premise (d) the Zeeman term of (14) is needed within each multiplet. Both l and S are vector operators with respect to J. The projection theorem therefore allows the replacements

l → [l·J/(J(J + 1))] J,  S → [S·J/(J(J + 1))] J.

The scalar products follow from the value of l·S in Step 5:

l·J = 2 + l·S = [J(J + 1) − 4]/2,

S·J = 6 + l·S = [J(J + 1) + 4]/2.

The Zeeman term becomes g_J μ_B B·J, with

g_J = [J(J + 1) + 4]/[J(J + 1)] − kγ [J(J + 1) − 4]/[2J(J + 1)].  (16)

Its eigenvalues are g_J μ_B B M, where M = −J, …, J is the component of J along the field, whatever the direction of the field.

For J = 1 the replacements are S → (3/2)J and l → −(1/2)J. The spin contributes 2 × 3/2 = 3, and the orbit contributes (−kγ)(−1/2) = kγ/2. Their sum is (3). The orbital part is positive because two signs cancel: the orbital moment is opposite to l, and the projection of l is opposite to J. For the other multiplets (16) gives

g₂ = 5/3 − kγ/6,  g₃ = 4/3 − kγ/3.

Eliminating γ between (2) and (3) yields

g − 3 = kΔ/(4|λ|),

a first-order relation between the g factor and the interval that contains neither E_JT nor ω.

Step 7. The term of second order in λ

The operator H_so also connects the level N = 0 with the levels N ≥ 1, which lie Nħω higher. At B = 0, second-order perturbation theory adds to (14) an operator H₂ with orbital elements

(H₂)_ab = −(λ²/(ħω)) Σ_c (l·S)_ac (l·S)_cb Σ_(N≥1) W_N/N.  (17)

Here W_N is the product of the overlaps of χ_a and of χ_b with an oscillator state of well c, summed over the states with N quanta. Since l has no diagonal elements, c differs from both a and b.

Consider one coordinate t, measured from the centre of well c, and a ground-state Gaussian centred at t = d. The generating function of the Hermite polynomials h_n is exp(2ts − s²) = Σ h_n(t) sⁿ/n!, and a Gaussian integration gives

π^(−1/2) ∫ exp(2ts − s²) exp(−t²/2) exp(−(t − d)²/2) dt = exp(sd − d²/4).

Comparing powers of s and dividing by the normalising factor √(2ⁿ n!) shows that the overlap with the nth oscillator state is

exp(−d²/4) (d/√2)ⁿ/√(n!).

In two dimensions let d = q_a − q_c and d′ = q_b − q_c, both of squared length 2w. The binomial theorem performs the sum over n_θ + n_ε = N:

W_N = exp(−w) (d·d′/2)^N/N!.

For a = b the scalar product d·d′ is 2w. For a ≠ b the vectors are two sides of the equilateral triangle, at an angle π/3, and d·d′ = w. The sum over N in (17) accordingly takes the value f for a = b and f′ for a ≠ b, where

f = exp(−w) Σ_(N≥1) w^N/(N·N!),  f′ = exp(−w) Σ_(N≥1) (w/2)^N/(N·N!).  (18)

The remaining sum over c is the element ab of (l·S)². By (4), a product of two different components of l has no diagonal elements, whereas l_c² is diagonal. The part of (l·S)² that is diagonal in the orbital labels is therefore D = Σ_c l_c² S_c², and

H₂ = −(λ²/(ħω)) [f′ (l·S)² + (f − f′) D].  (19)

The energy shifts of order λ² are the eigenvalues of H₂ within each multiplet. The operator D has cubic symmetry. It leaves J = 1 degenerate and splits J = 2 into a doublet, which contains M = 0, and a triplet, which contains M = ±1, with M now referred to the z axis. One expectation value for each of these three levels suffices. In terms of the ladder operators l_± = l_x ± i l_y and S_± = S_x ± i S_y,

D = l_z² S_z² + (2 − l_z²)(6 − S_z²)/2 + (l₊² + l₋²)(S₊² + S₋²)/8.

In the basis |m_l, m_S⟩, with Condon–Shortley phases, the Clebsch–Gordan expansions of the states Ψ(J, M) are

Ψ(1, 0) = √(3/10) |1, −1⟩ − √(2/5) |0, 0⟩ + √(3/10) |−1, 1⟩,

Ψ(2, 0) = √(1/2) |1, −1⟩ − √(1/2) |−1, 1⟩,

Ψ(2, 1) = √(1/2) |1, 0⟩ − √(1/6) |0, 1⟩ − √(1/3) |−1, 2⟩.

The ladder elements needed are ⟨1|l₊²|−1⟩ = 2, ⟨1|S₊²|−1⟩ = 6 and ⟨2|S₊²|0⟩ = 2√6. Adding the contribution of the first two terms of D to that of the ladder term gives, for the three states in turn,

⟨D⟩ = 9/2 + 9/10 = 27/5,  ⟨D⟩ = 7/2 − 3/2 = 2,  ⟨D⟩ = 4 − 1 = 3.

Since (l·S)² is 9 for J = 1 and 1 for J = 2, the shifts from (19) are

J = 1:  −(λ²/(ħω)) (27f + 18f′)/5,

J = 2, doublet:  −(λ²/(ħω)) (2f − f′),

J = 2, triplet:  −(λ²/(ħω)) (3f − 2f′).

With weights 2 and 3, the centre of gravity of J = 2 moves by −(λ²/(ħω))(13f − 8f′)/5. Its distance from J = 1 therefore increases by

δΔ = (λ²/(ħω)) (14f + 26f′)/5,  (20)

which is the fraction

r = δΔ/Δ = (|λ|/(ħω)) (7f + 13f′)/(5γ)  (21)

of the first-order interval. The second-order term is small beside (2) when r ≪ 1.

This condition restricts the Jahn–Teller coupling as well as λ. Because N·N! < (N + 1)!, the first series in (18) exceeds (exp(w) − 1 − w)/w. The ratio f/γ then exceeds exp(−w/2)(exp(w) − 1 − w)/w, and r grows without bound as w increases at fixed |λ|/(ħω).

Numerical illustration: the excited ⁵T₂ term of Fe²⁺ in InP

We model the excited ⁵T₂ term of Fe²⁺ (3d⁶) on a tetrahedral site in InP by premises (a) to (c), which leave out its mixing with the ⁵E term. Energies are quoted as wavenumbers. The quantum of the e mode is assumed equal to the transverse optical phonon wavenumber of InP, 307 cm⁻¹ (compiled value, Ioffe Institute). The other parameters are assumed as well: E_JT = 100 cm⁻¹, λ = −80 cm⁻¹ and k = 0.8. The results are those of this model.

Equations (10) and (1) give w = 0.977 and γ = 0.613. By (2), the interval from J = 1 to J = 2 falls from 160 cm⁻¹ without Jahn–Teller coupling to 98.2 cm⁻¹ in first order. By (3), the g factor of J = 1 falls from 3.40 to 3.25.

The sums (18) are f = 0.481 and f′ = 0.209. Equations (20) and (21) then give δΔ = 51 cm⁻¹ and r = 0.52, so for these parameters the second-order term is more than a third of the first-order interval.

To obtain the levels without expanding in λ, we diagonalise H₀ + H_so + H_Z numerically. The basis consists of the 15 electronic states multiplied by the oscillator states centred at Q = 0 with up to four quanta in each mode. At zero field the doublet and the triplet derived from J = 2 lie 130 cm⁻¹ and 123 cm⁻¹ above the lowest level, with their centre of gravity at 126 cm⁻¹. The linear Zeeman splitting of the lowest level gives g = 3.36. The centre of gravity and the g factor each lie between the first-order value and the value without Jahn–Teller coupling. In this model the coupling thus reduces both quantities, by less than the first-order formulas (2) and (3) give.